**MSC and Padé continuation of the Eliashberg gap for an Einstein mode**

The program solves the isotropic Matsubara Eliashberg equations for $\alpha^2F=a\,\delta(\nu-\Omega)$, $a=\lambda\Omega/2$, and continues $\Delta(i\omega_n)$ to real frequency by the Marsiglio-Schossmann-Carbotte (MSC) ladder iteration and by Thiele-Padé fractions. Here $\tilde\omega=Z\omega$, $\phi=Z\Delta$, $g=\tilde\omega/\rho$, $h=\phi/\rho$ with $\rho=\sqrt{\tilde\omega^2-\phi^2}$, $\Delta_0$ is the gap edge and $\sigma$ the relative noise on $\Delta_n$. It asserts that MSC agrees with quadrature in the normal state, with Cauchy integrals back to the Matsubara data (also at $\lambda=3$, where omitting the Bose factor fails) and with the real-axis spectral equations, and that symmetry, positivity, three-sweep convergence at $2.5\,\Omega$ and the exponents $-1/2,-1/4,-1/8$ hold. It also asserts the Thiele fraction against a 60-digit linear solve, its parity-dependent asymptotics, the linear-response formula for MSC noise, unit noise slope for MSC, upper bounds on the Padé slopes in the low and high windows, and the ordering of the errors. For $\Omega=0.010$ eV, $\lambda=1$, $\mu^*=0.1$, $T=2\times10^{-4}$ eV the edge is $\Delta_0=1.5871\times10^{-3}$ eV by both methods. MSC errors scale linearly with $\sigma$, with rms amplification 0.228 at the edge. Padé errors grow with fitted slopes 0.59, 0.42 and 0.09 at the edge, below $0.7\,\Omega$ and on $(\Omega,3\Omega)$, where in double precision they are near $10^{-3}$ eV even without added noise. Rounding of the data, which already acts as noise, accounts for only part of this: a fraction with 41 nodes has an error of several $10^{-4}$ eV there even with exact data.

## Check in Python

```python
# Result under test: for an Einstein spectrum a2F(nu) = a*delta(nu-Om), a = lam*Om/2, the
# Marsiglio-Schossmann-Carbotte (MSC) equations
#   w(z) = z + i pi T sum_m lam(z-i om_m) G_m + i pi a {[N+f(Om-z)] g(z-Om) + [N+f(Om+z)] g(z+Om)}
#   p(z) = pi T sum_m [lam(z-i om_m) - mu theta(wc-|om_m|)] F_m + i pi a {same with h}
# give the retarded continuation of the Matsubara Eliashberg solution, with an error linear in
# input noise, while Thiele-Pade continuation of Delta(i om_n) is good only at low frequency.
# Symbols: w = Z z, p = Z Delta, rho = sqrt(w^2-p^2) (Im >= 0), g = w/rho, h = p/rho,
# G_m = om_m/E_m, F_m = Delta_m/E_m, E_m = sqrt(om_m^2+Delta_m^2), lam(z) = lam/(1-z^2),
# N, f Bose and Fermi factors, D0 gap edge. Internal energy unit: Om = 1; hbar = kB = 1.
import numpy as np
import mpmath as mp
from scipy.special import psi
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.constants import physical_constants
kB = physical_constants['Boltzmann constant in eV/K'][0]
OM, MU, WC, pi = 0.010, 0.1, 10.0, np.pi

def fermi(x, T):
    pos = np.real(x) > 0
    e = np.exp(-np.where(pos, x, -x) / T)
    return np.where(pos, e / (1 + e), 1 / (1 + e))

def kernels(lam, T, W):
    n = np.arange(int(W / (2 * pi * T)))
    om = (2 * n + 1) * pi * T
    L = lambda l: lam / (1 + (2 * pi * T * l) ** 2)
    A, B = L(n[:, None] - n[None, :]), L(n[:, None] + n[None, :] + 1)
    return om, pi * T * (A + B - 2 * MU * (om < WC)), pi * T * (A - B), pi * T * (2 * np.cumsum(L(n)) - lam)

def state(lam, T, om, D):
    E = np.sqrt(om ** 2 + D ** 2)
    return dict(lam=lam, T=T, om=om, D=D, F=D / E, G=om / E,
                pinf=-2 * pi * T * MU * np.sum((D / E)[om < WC]))

def matsubara(lam, T, W):
    om, Kp, Km, zn = kernels(lam, T, W)
    D = np.full(om.size, 0.3)
    for it in range(5000):
        E = np.sqrt(om ** 2 + D ** 2)
        Dn = Kp @ (D / E) / (1 + (zn + Km @ (om / E - 1)) / om)
        d, D = np.max(abs(Dn - D)), Dn
        if d < 3e-15:
            return state(lam, T, om, D)
    raise AssertionError('Matsubara iteration not converged')

def tc(lam, lo, hi):
    def top(T):
        om, Kp, Km, zn = kernels(lam, T, 60.0)
        return np.linalg.eigvals(Kp / om[None, :] / (1 + zn / om)[:, None]).real.max() - 1
    return brentq(top, lo, hi, xtol=1e-5)

def ladder(st, s, klo, khi, nsweep=None, dropN=False):
    """MSC on points s+k, k = klo..khi (rows), by Jacobi sweeps from the normal state."""
    T, om, a = st['T'], st['om'], st['lam'] / 2
    X = np.atleast_1d(s)[None, :] + np.arange(klo - 1, khi + 2)[:, None]
    x = X.ravel()
    vec = np.stack([(st['G'] - 1) * om, st['F']], axis=1)
    S = np.concatenate([(1 / (x[i:i + 1000, None] ** 2 + om ** 2)) @ vec for i in range(0, x.size, 1000)])
    P = psi(0.5 + 1j * x / (2 * pi * T)) + psi(0.5 - 1j * x / (2 * pi * T))
    if np.isrealobj(x):
        P = P.real
    U = (-0.5 * P + 2 * pi * T * S[:, 0]).reshape(X.shape)
    V = (-2 * pi * T * x * S[:, 1]).reshape(X.shape)
    z = X[1:-1]
    w0, p0 = z + a * (U[:-2] - U[2:]), st['pinf'] + a * (V[:-2] - V[2:])
    N = 0.0 if dropN else 1 / np.expm1(1 / T)
    cm, cp = 1j * pi * a * (N + fermi(1 - z, T)), 1j * pi * a * (N + fermi(1 + z, T))
    g, h = np.ones(X.shape, complex), np.zeros(X.shape, complex)
    w, p = w0 + 0j, p0 + 0j
    for it in range(1, (nsweep or 400) + 1):
        wn, pn = w0 + cm * g[:-2] + cp * g[2:], p0 + cm * h[:-2] + cp * h[2:]
        d = np.max((abs(wn - w) + abs(pn - p)) / (1 + abs(wn)))
        w, p = wn, pn
        r = np.sqrt(w * w - p * p)
        r = np.where(r.imag / abs(r) + (w / r).real / abs(w / r) >= 0, r, -r)
        g[1:-1], h[1:-1] = w / r, p / r
        if nsweep is None and d < 1e-12:
            break
    assert nsweep is not None or d < 1e-12
    return dict(z=z, w=w, p=p, g=g[1:-1], h=h[1:-1], r=r, D=z * p / w, it=it)

def thiele(zn, u):
    g = list(u)
    for q in range(1, len(g)):
        for i in range(q, len(g)):
            g[i] = (g[q - 1] - g[i]) / ((zn[i] - zn[q - 1]) * g[i])
    return g

def cfrac(zn, c, z):
    r = 1
    for q in range(len(c) - 1, 0, -1):
        r = 1 + c[q] * (z - zn[q - 1]) / r
    return c[0] / r

def pade(om, D, N):
    zn = [complex(0, o) for o in om[:N]]
    c = thiele(zn, [complex(d) for d in D[:N]])
    return lambda z: cfrac(zn, c, z)

def kern(wp, z, T):
    N, f = 1 / np.expm1(1 / T), fermi(wp, T)
    return (N + 1 - f) / (1 + wp - z) - (N + f) / (1 + z - wp)

def cauchy(st, ns, K, dropN=False):
    L = ladder(st, (np.arange(ns) + 0.5) / ns + 0.5j * pi * st['T'], -K, K - 1, dropN=dropN)
    z, g, F = L['z'].ravel(), L['g'].ravel(), 1j * L['h'].ravel()
    err = 0
    for n in range(5):
        zn = 1j * st['om'][n]
        wt = 1 / (2j * pi * ns * (z - zn))
        Fn = np.sum(wt * (F - 1j * st['pinf'] / (z + 1j))) + 1j * st['pinf'] / (zn + 1j)
        err = max(err, abs(Fn - st['F'][n]), abs(np.sum(wt * (g - 1)) + 1 - st['G'][n]))
    w, p = L['w'].ravel(), L['p'].ravel()
    sym = max(np.max(abs(w + w[::-1].conj())), np.max(abs(p - p[::-1].conj())))
    return err, sym, L['it']

lam, T = 1.0, 0.02
st = matsubara(lam, T, 200.0)
om, Dm = st['om'], st['D']
hot = matsubara(3.0, 0.15, 400.0)
Tc, Tc3 = tc(lam, 0.03, 0.2), tc(3.0, 0.1, 0.5)
trunc = abs(matsubara(lam, T, 100.0)['D'][0] - Dm[0])
assert trunc < 1e-5
print(f"Om = {OM} eV, lam = {lam}, mu* = {MU}, wc = {WC*OM:.2f} eV, a = {lam/2*OM:.4f} eV")
print(f"T = {T*OM:.2e} eV = {T*OM/kB:.3f} K, Tc = {Tc*OM:.3e} eV = {Tc*OM/kB:.2f} K, T/Tc = {T/Tc:.3f}")
print(f"Matsubara points {om.size} (to {om[-1]*OM:.2f} eV), om_0 = {om[0]*OM:.4e} eV")
print(f"Delta(i om_0) = {Dm[0]*OM:.6e} eV, phi_inf = {st['pinf']*OM:.4e} eV")
print(f"change of Delta(i om_0) on halving the grid = {trunc*OM:.1e} eV")
print(f"hot case lam = 3, T = {0.15*OM:.2e} eV, T/Tc = {0.15/Tc3:.3f}, N = {1/np.expm1(1/0.15):.3e}")

# normal state against quadrature of the spectral form
z0 = 1.3 + 0.1j
wN = ladder(state(3.0, 0.15, hot['om'], 0 * hot['D']), z0, -1, 1)['w'][1, 0]
ks = lambda x: complex(kern(x, z0, 0.15) + kern(-x, z0, 0.15))
I = sum(u * quad(lambda x: (ks(x) / u).real, lo, hi, limit=400, epsabs=1e-11, epsrel=1e-11)[0]
        for u in (1, 1j) for lo, hi in ((0, 1), (1, 3), (3, 10), (10, np.inf)))
eN = abs(wN - z0 - 1.5 * I)
assert eN < 1e-8
print(f"normal state: |MSC - quadrature| = {eN*OM:.1e} eV")

# Cauchy integral along Im z = pi T/2 back to the Matsubara data
c1, c2, c3 = cauchy(st, 100, 40), cauchy(hot, 20, 100), cauchy(hot, 20, 100, True)
assert c1[0] < 1e-5 and c2[0] < 1e-5 and c3[0] > 1e-4 and c1[1] < 1e-10 and c2[1] < 1e-10
print(f"Cauchy error in F_n, G_n: cold {c1[0]:.1e}, hot {c2[0]:.1e}, hot without N {c3[0]:.1e}")
print(f"sweeps to 1e-12: cold (80 rungs) {c1[2]}, hot (200 rungs) {c2[2]}")

# gap edge
gap = lambda x, s=st: ladder(s, x, -2, 2, nsweep=3)['D'][2, 0].real
D0 = brentq(lambda x: gap(x) - x, 0.5 * Dm[0], 1.5 * Dm[0], xtol=1e-16, rtol=1e-15)
slope = (gap(D0 + 1e-4) - gap(D0 - 1e-4)) / 2e-4
Le = ladder(st, D0, -2, 2, nsweep=3)
we, pe = Le['w'][2, 0].real, Le['p'][2, 0].real
print(f"MSC gap edge D0 = {D0*OM:.8e} eV, Z(D0) = {we/D0:.5f}, 2D0/Tc = {2*D0/Tc:.2f}")
print(f"dDelta/dw at D0 = {slope:.5f}, 1/(1-slope) = {1/(1-slope):.5f}")
print(f"weights: exp(-Om/T) = {np.exp(-1/T):.1e}, f(Om-D0) = {float(fermi(1-D0,T)):.1e}, f(D0) = {float(fermi(D0,T)):.1e}")

# real-axis spectral Eliashberg equations, Gauss rule clustered at the singular points
t, wt = np.polynomial.legendre.leggauss(200)
t, wt = (t + 1) / 2, wt / 2
seg = ((D0, 1 - D0), (1 - D0, 1 + D0))
s = np.concatenate([lo + (hi - lo) * np.sin(pi * t / 2) ** 2 for lo, hi in seg])
ws = np.concatenate([(hi - lo) * pi / 2 * np.sin(pi * t) * wt for lo, hi in seg])
R = ladder(st, s, -3, 29)
pos = R['z'] > 0
x, wx = R['z'][pos], np.broadcast_to(ws, R['z'].shape)[pos]
rg, rh, Lc = R['g'][pos].real, R['h'][pos].real, 30 + D0
Q = ladder(st, np.array([0.2, 0.5, 0.9]) + 0.04j, -3, 2)
eS = 0
for z, w, p in zip(Q['z'][3:].ravel(), Q['w'][3:].ravel(), Q['p'][3:].ravel()):
    kp, km = kern(x, z, T), kern(-x, z, T)
    wI = np.sum(wx * rg * (kp + km)) + np.log((1 + z + Lc) / (1 - z + Lc))
    pI = np.sum(wx * rh * (kp - km)) + st['pinf'] * sum(np.log(1 + b / Lc) / b for b in (1 - z, 1 + z))
    eS = max(eS, abs(z + lam / 2 * wI - w), abs(st['pinf'] + lam / 2 * pI - p))
assert eS < 1e-4
print(f"real-axis spectral equations: max mismatch in w, p = {eS*OM:.1e} eV")

# triangular ladder and singularities
full = ladder(st, 0.5, -3, 3)['D'][5, 0]
e2, e3 = [abs(ladder(st, 0.5, -3, 3, nsweep=k)['D'][5, 0] - full) for k in (2, 3)]
assert e2 > 1e-3 and e3 < 1e-9
print(f"error of Delta(2.5 Om): 2 sweeps {e2*OM:.1e} eV, 3 sweeps {e3*OM:.1e} eV")
Sg = ladder(st, D0 + np.array([1e-11, 1e-10]), -2, 3, nsweep=6)
ex = np.log10(abs(Sg['g'][2:5, 1] / Sg['g'][2:5, 0]))
cusp = abs(Sg['D'][3, 1] - Sg['z'][3, 1])
assert np.all(abs(ex + 0.5 ** np.arange(1, 4)) < 0.015) and cusp < 1e-3
print("exponents of |g| at D0, D0+Om, D0+2Om: " + ", ".join(f"{e:.4f}" for e in ex))
print(f"Om+D0 = {(1+D0)*OM:.6e} eV, |Delta - w| at 1e-10 Om above it = {cusp*OM:.1e} eV")

# Thiele fraction against a direct rational interpolation in 60 digits
mp.mp.dps = 60
zn = [mp.mpc(0, float(o)) for o in om[:11]]
u = [mp.mpc(float(d)) for d in Dm[:11]]
M = mp.matrix([[zn[i] ** j for j in range(6)] + [-u[i] * zn[i] ** j for j in range(1, 6)] for i in range(11)])
sol, c11, c10 = mp.lu_solve(M, mp.matrix(u)), thiele(zn, u), thiele(zn[:10], u[:10])
eT = max(abs(cfrac(zn, c11, y) - sum(sol[j] * y ** j for j in range(6))
             / (1 + sum(sol[5 + j] * y ** j for j in range(1, 6)))) for y in map(mp.mpf, (0.1, 0.7, 1.3, 2.5)))
r11, r10 = [abs(cfrac(zn, c, mp.mpf(10) ** 12) / cfrac(zn, c, mp.mpf(10) ** 13)) for c in (c11, c10)]
assert eT < 1e-30 and abs(r11 - 1) < 1e-4 and abs(r10 - 10) < 1e-3
print(f"Thiele vs linear solve {float(eT)*OM:.0e} eV; decay per decade: N=11 {float(r11):.4f}, N=10 {float(r10):.4f}")

# reference on a grid; last column sits on the gap edge
sg = np.append((np.arange(100) + 0.5) / 100, D0)
def msc_grid(D):
    L = ladder(state(lam, T, om, D), sg, -2, 2, nsweep=8)
    return np.append(L['D'][2:, :-1].ravel(), L['D'][2, -1]), L
ref, Lr = msc_grid(Dm)
assert Lr['g'][:, :-1].real.min() > -1e-10 and Lr['r'][:, :-1].imag.min() > -1e-10
xg = np.append(Lr['z'][2:, :-1].ravel(), D0)
W1, W2 = xg[:-1] < 0.7, xg[:-1] > 1
def errs(v):
    e = abs(v - ref)
    return e[-1], e[:-1][W1].mean(), e[:-1][W2].mean()
print("Pade without added noise, double precision: N, top node, error at D0, mean on (0,0.7 Om), mean on (Om,3 Om), eV")
for N in (11, 21, 41, 81):
    e = errs(pade(om, Dm, N)(xg + 0j))
    assert e[2] > 1e-3
    if N == 41:
        assert e[0] < 1e-4 * D0 and e[1] < e[2] / 10
    print(f"  {N:3d} {om[N-1]*OM:.4f} {e[0]*OM:.1e} {e[1]*OM:.1e} {e[2]*OM:.1e}")
P41 = pade(om, Dm, 41)
D0p = brentq(lambda y: P41(y).real - y, 0.5 * Dm[0], 1.5 * Dm[0], xtol=1e-14)
print(f"Pade N=41 gap edge = {D0p*OM:.8e} eV, minus MSC = {(D0p-D0)*OM:.1e} eV")
print("w, Delta MSC (Re, Im), Delta Pade N=41 (Re, Im), eV")
for k, f in ((0, 0.5), (0, 0.95), (1, 0.1), (1, 0.2), (1, 0.5), (2, 0.1), (2, 0.5)):
    d, q = ladder(st, f, -2, 3)['D'][2 + k, 0] * OM, P41(k + f) * OM
    print(f"  {(k+f)*OM:.4f} {d.real:+.4e} {d.imag:+.4e} {q.real:+.4e} {q.imag:+.4e}")

# linear response of MSC at the edge
E3 = (om ** 2 + Dm ** 2) ** 1.5
lm, lp = lam / (1 - (D0 - 1j * om) ** 2), lam / (1 - (D0 + 1j * om) ** 2)
dp = (pi * T * (lm + lp - 2 * MU * (om < WC))).real * om ** 2 * Dm / E3
dw = -(1j * pi * T * (lm - lp)).real * om * Dm ** 2 / E3
c = D0 * dp / we - D0 * pe * dw / we ** 2
eps = np.random.default_rng(1).standard_normal((15, om.size))
for v in (np.sign(c), eps[0], eps[1]):
    fd = (gap(D0, state(lam, T, om, Dm * (1 + 1e-6 * v))) - gap(D0)) / 1e-6
    assert abs(fd - c @ v) < 1e-4 * np.sum(abs(c))
print(f"MSC amplification at D0: rms {np.linalg.norm(c)/D0:.4f}, worst case {np.sum(abs(c))/D0:.4f}")
sg0 = 1e-4
tau = np.log(1 / sg0) / (pi * T)
eX = errs(msc_grid(Dm + D0 * np.exp(-om * tau))[0])
assert max(eX) < 50 * sg0 * D0
print(f"D0 exp(iz tau), sigma = {sg0:.0e}, Om tau = {tau:.1f}: size {D0*OM:.2e} eV on the real axis")
print(f"  MSC response at D0, low, high window: {eX[0]*OM:.1e} {eX[1]*OM:.1e} {eX[2]*OM:.1e} eV")

# noise table
sig = np.array([1e-10, 1e-8, 1e-6, 1e-4])
tm = np.array([np.median([errs(msc_grid(Dm * (1 + q * v))[0]) for v in eps], axis=0) for q in sig])
tp = np.array([np.median([errs(pade(om, Dm * (1 + q * v), 41)(xg + 0j)) for v in eps], axis=0) for q in sig])
print("sigma; median of 15: MSC (D0, low, high); Pade N=41 (D0, low, high), eV")
for q, m_, p_ in zip(sig, tm * OM, tp * OM):
    print(f"  {q:.0e}; " + " ".join(f"{y:.1e}" for y in m_) + "; " + " ".join(f"{y:.1e}" for y in p_))
sm, sp = [np.polyfit(np.log(sig), np.log(tb), 1)[0] for tb in (tm, tp)]
assert np.all(abs(sm - 1) < 0.05) and sp[1] < 0.8 and sp[2] < 0.5
assert tp[1, 0] > 5 * tm[1, 0] and np.all(tp[:, 2] > 10 * tm[:, 2]) and np.all(tp[:, 2] > 1e-3)
print("log-log slope in sigma, MSC: " + " ".join(f"{y:.3f}" for y in sm))
print("log-log slope in sigma, Pade: " + " ".join(f"{y:.3f}" for y in sp))
print("Pade/MSC error ratio at D0: " + " ".join(f"{y:.1e}" for y in tp[:, 0] / tm[:, 0]))
print("no test failed")
```

Output:

```
Om = 0.01 eV, lam = 1.0, mu* = 0.1, wc = 0.10 eV, a = 0.0050 eV
T = 2.00e-04 eV = 2.321 K, Tc = 7.981e-04 eV = 9.26 K, T/Tc = 0.251
Matsubara points 1591 (to 2.00 eV), om_0 = 6.2832e-04 eV
Delta(i om_0) = 1.564350e-03 eV, phi_inf = -4.0517e-04 eV
change of Delta(i om_0) on halving the grid = 2.3e-08 eV
hot case lam = 3, T = 1.50e-03 eV, T/Tc = 0.640, N = 1.274e-03
normal state: |MSC - quadrature| = 3.6e-17 eV
Cauchy error in F_n, G_n: cold 6.2e-07, hot 2.9e-07, hot without N 2.7e-03
sweeps to 1e-12: cold (80 rungs) 18, hot (200 rungs) 28
MSC gap edge D0 = 1.58708480e-03 eV, Z(D0) = 1.97330, 2D0/Tc = 3.98
dDelta/dw at D0 = 0.02511, 1/(1-slope) = 1.02575
weights: exp(-Om/T) = 1.9e-22, f(Om-D0) = 5.4e-19, f(D0) = 3.6e-04
real-axis spectral equations: max mismatch in w, p = 4.0e-08 eV
error of Delta(2.5 Om): 2 sweeps 2.5e-03 eV, 3 sweeps 6.7e-14 eV
exponents of |g| at D0, D0+Om, D0+2Om: -0.5000, -0.2500, -0.1271
Om+D0 = 1.158708e-02 eV, |Delta - w| at 1e-10 Om above it = 7.1e-07 eV
Thiele vs linear solve 3e-56 eV; decay per decade: N=11 1.0000, N=10 10.0000
Pade without added noise, double precision: N, top node, error at D0, mean on (0,0.7 Om), mean on (Om,3 Om), eV
   11 0.0132 5.2e-10 5.0e-08 2.5e-03
   21 0.0258 8.7e-12 4.8e-09 8.6e-04
   41 0.0509 5.8e-12 3.9e-09 9.0e-04
   81 0.1012 1.1e-11 4.7e-09 1.3e-03
Pade N=41 gap edge = 1.58708480e-03 eV, minus MSC = -1.9e-12 eV
w, Delta MSC (Re, Im), Delta Pade N=41 (Re, Im), eV
  0.0050 +1.7864e-03 -8.1530e-14 +1.7864e-03 +1.0165e-09
  0.0095 +2.8731e-03 -5.8647e-24 +2.8727e-03 -6.4221e-06
  0.0110 +4.5497e-03 +4.0604e-22 +4.6747e-03 +1.0594e-04
  0.0120 +4.5221e-03 +5.7824e-03 +5.9544e-03 +5.4761e-03
  0.0150 +8.6892e-04 +3.3179e-03 +8.1319e-04 +3.1182e-03
  0.0210 +1.8734e-03 +4.5014e-03 -4.1425e-04 +4.7453e-03
  0.0250 -2.7205e-03 +2.1711e-03 -2.8781e-03 +2.7666e-03
MSC amplification at D0: rms 0.2280, worst case 0.5997
D0 exp(iz tau), sigma = 1e-04, Om tau = 146.6: size 1.59e-03 eV on the real axis
  MSC response at D0, low, high window: 8.1e-09 9.8e-09 4.2e-08 eV
sigma; median of 15: MSC (D0, low, high); Pade N=41 (D0, low, high), eV
  1e-10; 3.0e-14 3.5e-14 1.4e-13; 3.2e-10 2.7e-08 1.3e-03
  1e-08; 3.0e-12 3.5e-12 1.4e-11; 2.6e-09 1.2e-07 1.3e-03
  1e-06; 3.0e-10 3.5e-10 1.4e-09; 4.6e-08 9.7e-07 3.5e-03
  1e-04; 3.0e-08 3.5e-08 1.4e-07; 1.0e-06 8.0e-06 3.8e-03
log-log slope in sigma, MSC: 1.000 1.000 1.000
log-log slope in sigma, Pade: 0.589 0.417 0.093
Pade/MSC error ratio at D0: 1.1e+04 8.8e+02 1.6e+02 3.5e+01
no test failed
```
